# Transferring Orbital Coefficients Between Programs and Testing Them by Overlap: verification in Python

```python
"""
Result under test: coefficients C of orbitals in functions a must be converted
to inv(M) C for functions b = a M. Copied unchanged, they obey C^T S_b C = 1
for the full orbital set only if S_b = S_a; so unity does not prove agreement.
a, b : rows of basis functions (source and target conventions)
M    : reordering, signs and scale factors; S_a, S_b : overlap matrices
A layout lists, for each l, pairs (angular polynomial, prefactor).
Atomic units except where a label says otherwise.
"""
import numpy as np
from scipy.linalg import block_diag
from scipy.special import gamma
from pyscf import gto, scf, dft

K0, K1, K5, K15 = [np.sqrt(n / (4 * np.pi)) for n in (1, 3, 5, 15)]
POLY = {
    's': lambda x, y, z: np.ones_like(x),
    'x': lambda x, y, z: x, 'y': lambda x, y, z: y, 'z': lambda x, y, z: z,
    'xx': lambda x, y, z: x * x, 'yy': lambda x, y, z: y * y,
    'zz': lambda x, y, z: z * z, 'xy': lambda x, y, z: x * y,
    'xz': lambda x, y, z: x * z, 'yz': lambda x, y, z: y * z,
    'z2': lambda x, y, z: (2 * z * z - x * x - y * y) / 2,
    'x2-y2': lambda x, y, z: (x * x - y * y) / 2}
ODD_M = ('x', 'y', 'xz', 'yz')


def spherical(d_order, flip_p=False, flip_d=False):
    def sign(key, flip):
        return -1.0 if flip and key in ODD_M else 1.0
    return {0: [('s', K0)],
            1: [(k, K1 * sign(k, flip_p)) for k in ('x', 'y', 'z')],
            2: [(k, (K5 if k == 'z2' else K15) * sign(k, flip_d))
                for k in d_order]}


def cartesian(d_order, pure, mixed):
    return {0: [('s', K0)], 1: [(k, K1) for k in ('x', 'y', 'z')],
            2: [(k, pure if k[0] == k[1] else mixed) for k in d_order]}


def conversion(mol, source, target):
    """Matrix M with target functions = source functions times M."""
    blocks = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        block = np.array([[ft / fs if ks == kt else 0.0
                           for kt, ft in target[l]] for ks, fs in source[l]])
        blocks += [block] * mol.bas_nctr(shell)
    return block_diag(*blocks)


def functions_at(mol, points, layout):
    """Basis functions written out from their definition."""
    columns = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        x, y, z = (points - mol.bas_coord(shell)).T
        r2 = x * x + y * y + z * z
        ex = mol.bas_exp(shell)
        norm = np.sqrt(2 * (2 * ex)**(l + 1.5) / gamma(l + 1.5))
        primitives = np.exp(-np.outer(r2, ex)) * norm
        radial = primitives @ mol.bas_ctr_coeff(shell)
        for c in range(radial.shape[1]):
            for key, factor in layout[l]:
                columns.append(radial[:, c] * factor * POLY[key](x, y, z))
    return np.array(columns).T


def solve(direction, cart):
    far = 1.7 * np.array(direction)
    mol = gto.M(atom=[['Si', (0.0, 0.0, 0.0)], ['C', tuple(far)]],
                basis='cc-pvdz', cart=cart, unit='Angstrom', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        start, occ = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(start, occ)
    assert mf.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.prune = None
    grid.build()
    return mol, mf, grid.coords, grid.weights


grid_errors, point_errors = [], []


def misread(system, native, source, target):
    """Copy source coefficients unchanged into the target convention."""
    mol, mf, points, weights = system
    S = mol.intor('int1e_ovlp')
    to_source = conversion(mol, native, source)
    to_target = conversion(mol, native, target)
    C = np.linalg.solve(to_source, mf.mo_coeff)
    S_source = to_source.T @ S @ to_source
    S_target = to_target.T @ S @ to_target
    # overlap by quadrature over explicitly written target functions
    values = functions_at(mol, points, target)
    S_grid = values.T @ (weights[:, None] * values)
    grid_errors.append(abs(S_grid - S_target).max())
    # correct conversion must reproduce each orbital at every point
    M = conversion(mol, source, target)
    C_right = np.linalg.solve(M, C)
    true_values = mol.eval_gto('GTOval', points) @ mf.mo_coeff
    point_errors.append(abs(values @ C_right - true_values).max())
    assert np.allclose(C_right.T @ S_target @ C_right, np.eye(len(C)),
                       atol=1e-8)
    gram = C.T @ S_target @ C
    deviation = abs(gram - np.eye(len(C)))
    nocc = mol.nelectron // 2
    occ_gram = gram[:nocc, :nocc]
    w, v = np.linalg.eigh(occ_gram)
    wrong = to_target @ C[:, :nocc] @ (v / np.sqrt(w)) @ v.T
    assert np.allclose(wrong.T @ S @ wrong, np.eye(nocc), atol=1e-8)
    right = mf.mo_coeff[:, :nocc]
    dE = (mf.energy_tot(dm=2 * wrong @ wrong.T)
          - mf.energy_tot(dm=2 * right @ right.T))
    return (abs(S_target - S_source).max(), deviation.max(),
            deviation[:nocc, :nocc].max(), 2 * np.trace(occ_gram),
            1000 * dE), C, C_right


order_a = ('xy', 'yz', 'z2', 'xz', 'x2-y2')
order_b = ('z2', 'xz', 'yz', 'x2-y2', 'xy')
cart_a = ('xx', 'xy', 'xz', 'yy', 'yz', 'zz')
cart_b = ('xx', 'yy', 'zz', 'xy', 'xz', 'yz')
sph = spherical(order_a)
reordered = spherical(order_b)
d_signs = spherical(order_a, flip_d=True)
all_signs = spherical(order_a, flip_p=True, flip_d=True)
cart_native = cartesian(cart_a, 1.0, 1.0)
cart_common = cartesian(cart_a, K5, K5)
cart_unit = cartesian(cart_a, K5, K15)
cart_reordered = cartesian(cart_b, K5, K5)

tilted = solve((2 / 7, 3 / 7, 6 / 7), False)
axial = solve((0.0, 0.0, 1.0), False)
tilted_cart = solve((2 / 7, 3 / 7, 6 / 7), True)

results = {}
results['tilted, d order'], C_src, C_tgt = misread(
    tilted, sph, sph, reordered)
results['tilted, d signs'] = misread(tilted, sph, sph, d_signs)[0]
results['tilted, p,d signs'] = misread(tilted, sph, sph, all_signs)[0]
results['on z, d signs'] = misread(axial, sph, sph, d_signs)[0]
results['on z, p,d signs'] = misread(axial, sph, sph, all_signs)[0]
results['tilted, Cart. norm'] = misread(
    tilted_cart, cart_native, cart_common, cart_unit)[0]
results['tilted, Cart. order'] = misread(
    tilted_cart, cart_native, cart_common, cart_reordered)[0]

assert max(grid_errors) < 1e-4      # limited by the molecular quadrature
assert max(point_errors) < 1e-7
for name, (dS, dev_all, dev_occ, count, dE) in results.items():
    if name == 'on z, p,d signs':
        assert max(dS, dev_all, dev_occ) < 1e-7 and abs(dE) < 1e-4
    else:
        assert dS > 1e-3 and dev_all > 1e-3 and dev_occ > 1e-3
        assert dE > 1e-2

# signs (-1)^m on every shell equal a rotation by pi about the z axis
mol_z = axial[0]
sample = np.random.default_rng(1).normal(size=(200, 3))
turned = sample * np.array([-1.0, -1.0, 1.0])
rotation_error = abs(functions_at(mol_z, sample, all_signs)
                     - functions_at(mol_z, turned, sph)).max()
assert rotation_error < 1e-10

# Cartesian squared norms from analytic integrals of the same d shell
mol_c = tilted_cart[0]
S_c = mol_c.intor('int1e_ovlp')
d_cart = [i for i, lab in enumerate(mol_c.ao_labels(fmt=False))
          if lab[1] == 'C' and lab[2].endswith('d')]
norm_ratio = S_c[d_cart[0], d_cart[0]] / S_c[d_cart[1], d_cart[1]]
assert abs(norm_ratio - 3) < 1e-8

# one-centre hybrid: p order x,y,z misread as y,z,x
alpha, c_s, c_p = 1.0, 0.8, 0.6
one = gto.M(atom='H 0 0 0', spin=1, verbose=0,
            basis={'H': [[0, [alpha, 1.0]], [1, [alpha, 1.0]]]})
S1, R1 = one.intor('int1e_ovlp'), one.intor('int1e_r')
hybrid = np.array([c_s, 0.0, 0.0, c_p])
target_p = {0: [('s', K0)], 1: [(k, K1) for k in ('y', 'z', 'x')]}
hybrid_wrong = conversion(one, sph, target_p) @ hybrid
norm_wrong = hybrid_wrong @ S1 @ hybrid_wrong
fidelity = hybrid @ S1 @ hybrid_wrong
place = np.einsum('i,kij,j->k', hybrid, R1, hybrid)
place_wrong = np.einsum('i,kij,j->k', hybrid_wrong, R1, hybrid_wrong)
assert abs(norm_wrong - 1) < 1e-10
assert abs(fidelity - c_s**2) < 1e-10
assert np.allclose(place, [0, 0, c_s * c_p / np.sqrt(alpha)], atol=1e-10)
assert np.allclose(place_wrong, [place[2], 0, 0], atol=1e-10)

mol_t = tilted[0]
bond = np.linalg.norm(mol_t.atom_coords(unit='Angstrom')[1])
print(f'SiC bond length: {bond:.3f} angstrom')
print('electrons:', mol_t.nelectron)
print('basis functions, spherical d:', mol_t.nao)
print('basis functions, Cartesian d:', mol_c.nao)
print(f'RHF energy, tilted, spherical: {tilted[1].e_tot:.6f} hartree')
print(f'RHF energy, on z, spherical: {axial[1].e_tot:.6f} hartree')
print(f'RHF energy, tilted, Cartesian: {tilted_cart[1].e_tot:.6f} hartree')
print(f'squared norm ratio xx/xy, common prefactor: {norm_ratio:.6f}')
print(f'scale factor of xy for unit norm: {np.sqrt(norm_ratio):.6f}')
print('Misread coefficients; columns:')
print(' 1 max |S_B - S_A|')
print(' 2 max |C^T S_B C - 1|, all orbitals')
print(' 3 max |C^T S_B C - 1|, occupied orbitals')
print(' 4 apparent electron number')
print(' 5 energy error after re-orthonormalizing, millihartree')
for name, (dS, dev_all, dev_occ, count, dE) in results.items():
    print(f'{name:20s} {dS:.4f} {dev_all:.4f} {dev_occ:.4f} '
          f'{count:.4f} {abs(dE) if abs(dE) < 1e-4 else dE:.3f}')
d_sph = [i for i, lab in enumerate(mol_t.ao_labels(fmt=False))
         if lab[1] == 'C' and lab[2].endswith('d')]
homo = mol_t.nelectron // 2 - 1
print('C d coefficients in highest occupied orbital, tilted:')
print(' source order:', ' '.join(order_a))
print(' values:', ' '.join(f'{v:.5f}' for v in C_src[d_sph, homo]))
print(' target order:', ' '.join(order_b))
print(' values:', ' '.join(f'{v:.5f}' for v in C_tgt[d_sph, homo]))
print(f'largest quadrature error in S_B: {max(grid_errors):.1e}')
print(f'largest converted-orbital point error: {max(point_errors):.1e} au')
print(f'rotation test, largest error: {rotation_error:.1e} au')
print(f'hybrid: exponent {alpha:.1f} bohr^-2, c_s {c_s:.1f}, c_p {c_p:.1f}')
print(f'hybrid squared norm after misreading: {norm_wrong:.6f}')
print(f'hybrid overlap, true with misread: {fidelity:.4f}')
print('hybrid mean position, true (x y z):',
      ' '.join(f'{abs(v):.3f}' for v in place), 'bohr')
print('hybrid mean position, misread (x y z):',
      ' '.join(f'{abs(v):.3f}' for v in place_wrong), 'bohr')
print('OK')
```

It prints:

```
SiC bond length: 1.700 angstrom
electrons: 20
basis functions, spherical d: 32
basis functions, Cartesian d: 34
RHF energy, tilted, spherical: -326.512823 hartree
RHF energy, on z, spherical: -326.512823 hartree
RHF energy, tilted, Cartesian: -326.513113 hartree
squared norm ratio xx/xy, common prefactor: 3.000000
scale factor of xy for unit norm: 1.732051
Misread coefficients; columns:
 1 max |S_B - S_A|
 2 max |C^T S_B C - 1|, all orbitals
 3 max |C^T S_B C - 1|, occupied orbitals
 4 apparent electron number
 5 energy error after re-orthonormalizing, millihartree
tilted, d order      0.4259 1.0353 0.0745 19.7475 69.431
tilted, d signs      0.5608 3.8839 0.0682 19.7402 63.447
tilted, p,d signs    0.5493 14.8576 0.3732 18.8171 369.824
on z, d signs        0.7832 1.1740 0.0907 19.6371 114.540
on z, p,d signs      0.0000 0.0000 0.0000 20.0000 0.000
tilted, Cart. norm   0.6667 1.8399 0.0391 20.1552 8.827
tilted, Cart. order  0.6987 6.7971 0.1101 19.8448 57.376
C d coefficients in highest occupied orbital, tilted:
 source order: xy yz z2 xz x2-y2
 values: -0.00557 0.01226 0.00062 -0.01907 -0.01244
 target order: z2 xz yz x2-y2 xy
 values: 0.00062 -0.01907 0.01226 -0.01244 -0.00557
largest quadrature error in S_B: 5.4e-07
largest converted-orbital point error: 1.1e-14 au
rotation test, largest error: 0.0e+00 au
hybrid: exponent 1.0 bohr^-2, c_s 0.8, c_p 0.6
hybrid squared norm after misreading: 1.000000
hybrid overlap, true with misread: 0.6400
hybrid mean position, true (x y z): 0.000 0.000 0.480 bohr
hybrid mean position, misread (x y z): 0.480 0.000 0.000 bohr
OK
```
